# Why Closed-Shell Spin Hamiltonians Contain Only Even Total Orders: test program

```python
"""
Result under test: for a non-degenerate, time-reversal-invariant electronic
ground state, the energy E(b, m1, m2) has only terms of even total degree.
For quantum nuclear spins, (power of field) + (sum of spin-tensor ranks) is even.

Model: two electrons on a three-site ring with spin-orbit hopping.
b      : amplitude of the magnetic field along field_axis
m1, m2 : amplitudes of nuclear moments on sites 0 and 1
F      : hopping around the ring in the positive sense; F^dagger is its reverse
R      : reduced resolvent Q/(E0-H0); Theta = u K, K = complex conjugation
Energies are in units of a reference hopping t; amplitudes are dimensionless.
"""
import numpy as np
from itertools import permutations
from math import factorial

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
one2 = np.eye(2)
site_energy = [0.0, 0.3, -0.2]
hopping = [1.0, 0.8, 1.2]
so_angle = [0.3, 0.2, 0.4]
so_axis = np.array([[0, 0, 1], [1, 0, 0], [0, 0.6, 0.8]])
repulsion = 2.0
field_axis = np.array([0, 0.6, 0.8])
axis1 = np.array([0.6, 0, 0.8])
axis2 = np.array([0.48, 0.64, 0.6])
phase_b, phase_1, phase_2 = 0.3, 0.2, 0.1   # hopping phase per z component
contact_1, contact_2 = 0.8, 0.6             # electron-nuclear spin coupling


def dag(a):
    return a.conj().T


# ---------- one-electron matrices and their two-electron counterparts ----------
onsite1 = np.kron(np.diag(site_energy), one2).astype(complex)
F1 = np.zeros((6, 6), dtype=complex)
for j in range(3):
    jump = np.zeros((3, 3))
    jump[(j + 1) % 3, j] = 1
    rotation = (np.cos(so_angle[j]) * one2
                + 1j * np.sin(so_angle[j]) * np.einsum('a,aij->ij', so_axis[j], sigma))
    F1 += -hopping[j] * np.kron(jump, rotation)
spin1 = np.array([[np.kron(np.diag(np.eye(3)[j]), sigma[a] / 2)
                   for a in range(3)] for j in range(3)])

pairs = [(p, q) for p in range(6) for q in range(p + 1, 6)]
antisym = np.zeros((36, 15))
for col, (p, q) in enumerate(pairs):
    antisym[6 * p + q, col] = 1 / np.sqrt(2)
    antisym[6 * q + p, col] = -1 / np.sqrt(2)


def lift(h):
    return antisym.T @ (np.kron(h, np.eye(6)) + np.kron(np.eye(6), h)) @ antisym


coulomb = np.diag([repulsion if p // 2 == q // 2 else 0.0 for p, q in pairs])
onsite = lift(onsite1) + coulomb
F = lift(F1)
spin = np.array([[lift(spin1[j, a]) for a in range(3)] for j in range(3)])
zeeman = np.einsum('a,jaxy->xy', field_axis, spin)
hyper1 = contact_1 * np.einsum('a,axy->xy', axis1, spin[0])
hyper2 = contact_2 * np.einsum('a,axy->xy', axis2, spin[1])
slope_b = phase_b * field_axis[2]
slope_1 = phase_1 * axis1[2]
slope_2 = phase_2 * axis2[2]


def hamiltonian(b, m1, m2, static_phase=0.0):
    """Analytic in b, m1, m2, so complex amplitudes are allowed."""
    b, m1, m2 = [np.asarray(x)[..., None, None] for x in (b, m1, m2)]
    phase = static_phase + slope_b * b + slope_1 * m1 + slope_2 * m2
    return (onsite + F * np.exp(1j * phase) + dag(F) * np.exp(-1j * phase)
            + b * zeeman + m1 * hyper1 + m2 * hyper2)


# ---------- time reversal ----------
u1 = np.kron(np.eye(3), np.array([[0, 1], [-1, 0]]))
u2 = antisym.T @ np.kron(u1, u1) @ antisym
assert np.allclose(u1 @ u1, -np.eye(6)) and np.allclose(u2 @ u2, np.eye(15))
amps = (0.2, 0.3, 0.25)
minus = tuple(-x for x in amps)
H_plus, H_minus = hamiltonian(*amps), hamiltonian(*minus)
reversal_error = np.max(abs(u2 @ H_plus.conj() @ u2.T - H_minus))
assert np.allclose(H_plus, dag(H_plus)) and reversal_error < 1e-13

H0 = hamiltonian(0.0, 0.0, 0.0)
levels, states = np.linalg.eigh(H0)
E0, ground = levels[0], states[:, 0]
gap = levels[1] - E0
assert gap > 0.1
assert abs(abs(np.vdot(ground, u2 @ ground.conj())) - 1) < 1e-12
E_plus = np.linalg.eigvalsh(H_plus)[0]
E_minus = np.linalg.eigvalsh(H_minus)[0]
E_field_only = np.linalg.eigvalsh(hamiltonian(-amps[0], amps[1], amps[2]))[0]
assert abs(E_plus - E_minus) < 1e-12
assert abs(E_plus - E_field_only) > 1e-4

print("MODEL (energies in t, amplitudes dimensionless)")
print(f"dimension of two-electron matrix: {len(H0)}")
print(f"largest imaginary part in H0: {np.max(abs(H0.imag)):.4f} t")
print(f"ground energy E0: {E0:.6f} t")
print(f"gap to first excited state: {gap:.6f} t")
print(f"test amplitudes b, m1, m2: {amps[0]}, {amps[1]}, {amps[2]}")
print(f"error of Theta H(b,m) Theta^-1 = H(-b,-m): {reversal_error:.1e} t")
print(f"E(b,m1,m2): {E_plus:.8f} t")
print(f"E(-b,-m1,-m2): {E_minus:.8f} t")
print(f"E(-b,m1,m2), only field reversed: {E_field_only:.8f} t")

# ---------- Taylor coefficients from exact eigenvalues on complex circles ----------
points, radius = 12, 0.15
circle = radius * np.exp(2j * np.pi * np.arange(points) / points)
grid = np.meshgrid(circle, circle, circle, indexing='ij')


def taylor(static_phase=0.0):
    start = np.linalg.eigvalsh(hamiltonian(0.0, 0.0, 0.0, static_phase))[0]
    values = np.linalg.eigvals(hamiltonian(*grid, static_phase))
    nearest = np.argmin(abs(values - start), axis=-1)
    energy = np.take_along_axis(values, nearest[..., None], axis=-1)[..., 0]
    total = np.indices(energy.shape).sum(axis=0)
    return np.fft.fftn(energy) / points**3 / radius**total, total


coef, total = taylor()
broken, _ = taylor(static_phase=0.2)
largest = [np.max(abs(coef[total == n])) for n in range(6)]
largest_broken = [np.max(abs(broken[total == n])) for n in range(6)]
assert max(largest[1], largest[3], largest[5]) < 1e-9
assert largest[2] > 1e-3 and largest[4] > 1e-5
assert largest_broken[1] > 1e-2 and largest_broken[3] > 1e-4

print("LARGEST TAYLOR COEFFICIENT AT EACH TOTAL ORDER")
for n in range(1, 6):
    print(f"order {n}: {largest[n]:.3e} t; with built-in phase 0.2 rad: "
          f"{largest_broken[n]:.3e} t")
for name, idx in [("b^2", (2, 0, 0)), ("b m1", (1, 1, 0)), ("b m2", (1, 0, 1)),
                  ("m1 m2", (0, 1, 1)), ("b^3 m1", (3, 1, 0)),
                  ("b^2 m1 m2", (2, 1, 1))]:
    print(f"coefficient of {name}: {coef[idx].real:.8f} t")
print(f"magnitude of coefficient of b m1 m2: {abs(coef[1, 1, 1]):.1e} t")

# ---------- independent Rayleigh-Schroedinger recursion, b = m1 = m2 = lambda ----------
R = (states[:, 1:] / (E0 - levels[1:])) @ dag(states[:, 1:])
slope = slope_b + slope_1 + slope_2
H_order = [H0]
for n in range(1, 6):
    term = (F * (1j * slope)**n + dag(F) * (-1j * slope)**n) / factorial(n)
    H_order.append(term + (zeeman + hyper1 + hyper2 if n == 1 else 0))
E_order, psi = [E0], [ground]
for n in range(1, 6):
    source = sum(H_order[k] @ psi[n - k] for k in range(1, n + 1))
    E_order.append(np.vdot(ground, source))
    source = source - sum(E_order[k] * psi[n - k] for k in range(1, n))
    psi.append(R @ source)
print("PERTURBATION SERIES ALONG b = m1 = m2 = lambda")
for n in range(1, 6):
    assert abs(E_order[n] - coef[total == n].sum()) < 1e-7
    if n % 2:
        assert abs(E_order[n]) < 1e-12
        print(f"magnitude of E{n}: {abs(E_order[n]):.1e} t")
    else:
        print(f"E{n}: {E_order[n].real:.8f} t")


# ---------- individual products in the series ----------
def mean(a):
    return np.vdot(ground, a @ ground)


current = 1j * (F - dag(F))
V_b = slope_b * current + zeeman
V_1 = slope_1 * current + hyper1
V_2 = slope_2 * current + hyper2
word = mean(V_1 @ R @ V_b @ R @ V_2)
reverse = mean(V_2 @ R @ V_b @ R @ V_1)
all_words = sum(mean(x @ R @ y @ R @ z) for x, y, z in permutations((V_b, V_1, V_2)))
mixed = mean(H_order[1] @ R @ H_order[2])
assert abs(word.real) < 1e-13 and abs(word.imag) > 1e-7
assert abs(word + reverse) < 1e-13 and abs(all_words) < 1e-13
assert abs(mixed.real) < 1e-13 and abs(mixed.imag) > 1e-7
response = 2 * mean(V_1 @ R @ V_2).real
direct = -slope_1 * slope_2 * mean(F + dag(F)).real
assert abs(response + direct - coef[0, 1, 1]) < 1e-7
print(f"Im <V1 R Vb R V2>: {word.imag:.4e} t")
print(f"Im <V2 R Vb R V1>, reversed: {reverse.imag:.4e} t")
print(f"Im <H1 R H2>: {mixed.imag:.4e} t")
print(f"m1 m2 coefficient, response part: {response:.8f} t")
print(f"m1 m2 coefficient, direct part: {direct:.8f} t")

# ---------- quantum nuclear spins: I1 = 1 and I2 = 1/2 ----------
root = 1 / np.sqrt(2)
Ix = root * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], dtype=complex)
Iy = root * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Iz = np.diag([1.0, 0.0, -1.0]).astype(complex)
I_one = [Ix, Iy, Iz]
I_half = list(sigma / 2)
tensors1 = {0: [np.eye(3)], 1: I_one,
            2: [Ix @ Iy + Iy @ Ix, Iy @ Iz + Iz @ Iy, Iz @ Ix + Ix @ Iz,
                Ix @ Ix - Iy @ Iy, 3 * Iz @ Iz - 2 * np.eye(3)]}
tensors2 = {0: [np.eye(2)], 1: I_half}
nuc1 = [np.kron(a, np.eye(2)) for a in I_one]
nuc2 = [np.kron(np.eye(3), a) for a in I_half]


def effective(strength, b):
    """Canonical effective Hamiltonian in the six nuclear spin states."""
    phase = (slope_b * b + strength * (phase_1 * np.diag(nuc1[2]).real
                                       + phase_2 * np.diag(nuc2[2]).real))
    full = (np.kron(onsite + b * zeeman, np.eye(6))
            + np.kron(F, np.diag(np.exp(1j * phase)))
            + np.kron(dag(F), np.diag(np.exp(-1j * phase))))
    for a in range(3):
        full = full + strength * (contact_1 * np.kron(spin[0, a], nuc1[a])
                                  + contact_2 * np.kron(spin[1, a], nuc2[a]))
    energy, vectors = np.linalg.eigh(full)
    assert energy[6] - energy[5] > 0.1
    overlap = dag(np.kron(ground[:, None], np.eye(6))) @ vectors[:, :6]
    left, singular, right = np.linalg.svd(overlap)
    assert singular.min() > 0.5
    unitary = left @ right
    return unitary @ np.diag(energy[:6]) @ dag(unitary)


def weight(h, k1, k2):
    """Frobenius norm of the part of h with tensor ranks k1 and k2."""
    square = 0.0
    for x in tensors1[k1]:
        for y in tensors2[k2]:
            t = np.kron(x, y)
            square += abs(np.trace(t @ h))**2 / np.trace(t @ t).real
    return np.sqrt(square)


def parity_weight(h, parity):
    return np.sqrt(sum(weight(h, k1, k2)**2 for k1 in range(3) for k2 in range(2)
                       if (k1 + k2) % 2 == parity))


strength, b_spin = 0.5, 0.2
zero_field = effective(strength, 0.0)
up, down = effective(strength, b_spin), effective(strength, -b_spin)
field_even, field_odd = (up + down) / 2, (up - down) / 2
assert abs(parity_weight(up, 0)**2 + parity_weight(up, 1)**2
           - np.linalg.norm(up)**2) < 1e-9
assert parity_weight(zero_field, 1) < 1e-11
assert parity_weight(field_even, 1) < 1e-11
assert parity_weight(field_odd, 0) < 1e-11
assert weight(zero_field, 1, 1) > 1e-5 and weight(zero_field, 2, 0) > 1e-8
assert weight(field_odd, 1, 0) > 1e-5 and weight(field_odd, 0, 1) > 1e-5
print("QUANTUM SPINS I1=1, I2=1/2 (norms of parts of H_eff)")
print(f"hyperfine scale: {strength}; field amplitude: {b_spin}")
print(f"zero field, ranks (1,1): {weight(zero_field, 1, 1):.4e} t")
print(f"zero field, ranks (2,0): {weight(zero_field, 2, 0):.4e} t")
print(f"zero field, all odd total ranks: {parity_weight(zero_field, 1):.1e} t")
print(f"field-odd part, ranks (1,0): {weight(field_odd, 1, 0):.4e} t")
print(f"field-odd part, ranks (0,1): {weight(field_odd, 0, 1):.4e} t")
print(f"field-odd part, all even total ranks: {parity_weight(field_odd, 0):.1e} t")


def hyperfine_odd(s):
    return (effective(s, 0.0) - effective(-s, 0.0)) / 2


odd_large, odd_small = hyperfine_odd(0.1), hyperfine_odd(0.05)
ratio = weight(odd_large, 1, 1) / weight(odd_small, 1, 1)
assert weight(odd_large, 1, 1) > 1e-8 and parity_weight(odd_large, 1) < 1e-12
assert abs(ratio - 8) < 0.5   # higher odd powers change the cubic ratio slightly
print(f"hyperfine-odd part at scale 0.1, ranks (1,1): {weight(odd_large, 1, 1):.4e} t")
print(f"same part, all odd total ranks: {parity_weight(odd_large, 1):.1e} t")
print(f"ratio of (1,1) norms at scales 0.1 and 0.05: {ratio:.4f}")

# ---------- control: one electron, hence a Kramers doublet ----------


def one_electron(b):
    phase = slope_b * b
    return (onsite1 + F1 * np.exp(1j * phase) + dag(F1) * np.exp(-1j * phase)
            + b * np.einsum('a,jaxy->xy', field_axis, spin1))


e1, v1 = np.linalg.eigh(one_electron(0.0))
assert abs(e1[1] - e1[0]) < 1e-12 and e1[2] - e1[1] > 0.1
V1 = slope_b * 1j * (F1 - dag(F1)) + np.einsum('a,jaxy->xy', field_axis, spin1)
branch_slopes = np.linalg.eigvalsh(dag(v1[:, :2]) @ V1 @ v1[:, :2])
b_small = 0.01
spectrum = np.linalg.eigvalsh(one_electron(b_small))
assert np.allclose(spectrum, np.linalg.eigvalsh(one_electron(-b_small)), atol=1e-12)
split_slope = (spectrum[1] - spectrum[0]) / (2 * b_small)
assert abs(branch_slopes.sum()) < 1e-12 and branch_slopes[1] > 1e-2
assert abs(split_slope / branch_slopes[1] - 1) < 1e-2
print("KRAMERS CONTROL (one electron)")
print(f"branch slopes dE/db: {branch_slopes[0]:.6f}, {branch_slopes[1]:.6f} t")
print(f"half splitting divided by b at b={b_small}: {split_slope:.6f} t")
print("ALL CHECKS PASSED")
```

Output:

```
MODEL (energies in t, amplitudes dimensionless)
dimension of two-electron matrix: 15
largest imaginary part in H0: 0.3738 t
ground energy E0: -3.346400 t
gap to first excited state: 1.987337 t
test amplitudes b, m1, m2: 0.2, 0.3, 0.25
error of Theta H(b,m) Theta^-1 = H(-b,-m): 8.9e-16 t
E(b,m1,m2): -3.32829711 t
E(-b,-m1,-m2): -3.32829711 t
E(-b,m1,m2), only field reversed: -3.34897424 t
LARGEST TAYLOR COEFFICIENT AT EACH TOTAL ORDER
order 1: 2.317e-15 t; with built-in phase 0.2 rad: 1.683e-01 t
order 2: 1.351e-01 t; with built-in phase 0.2 rad: 1.311e-01 t
order 3: 7.672e-14 t; with built-in phase 0.2 rad: 5.777e-03 t
order 4: 7.144e-03 t; with built-in phase 0.2 rad: 8.254e-03 t
order 5: 3.856e-12 t; with built-in phase 0.2 rad: 2.288e-03 t
coefficient of b^2: 0.10016994 t
coefficient of b m1: 0.13506822 t
coefficient of b m2: 0.04577553 t
coefficient of m1 m2: 0.04519939 t
coefficient of b^3 m1: -0.00305861 t
coefficient of b^2 m1 m2: -0.00301704 t
magnitude of coefficient of b m1 m2: 4.7e-14 t
PERTURBATION SERIES ALONG b = m1 = m2 = lambda
magnitude of E1: 4.0e-17 t
E2: 0.32707365 t
magnitude of E3: 1.8e-17 t
E4: -0.03022286 t
magnitude of E5: 1.4e-17 t
Im <V1 R Vb R V2>: 3.6170e-03 t
Im <V2 R Vb R V1>, reversed: -3.6170e-03 t
Im <H1 R H2>: -1.2122e-03 t
m1 m2 coefficient, response part: 0.00884744 t
m1 m2 coefficient, direct part: 0.03635195 t
QUANTUM SPINS I1=1, I2=1/2 (norms of parts of H_eff)
hyperfine scale: 0.5; field amplitude: 0.2
zero field, ranks (1,1): 2.3762e-02 t
zero field, ranks (2,0): 2.1380e-02 t
zero field, all odd total ranks: 8.2e-15 t
field-odd part, ranks (1,0): 3.5642e-02 t
field-odd part, ranks (0,1): 1.0410e-02 t
field-odd part, all even total ranks: 5.9e-15 t
hyperfine-odd part at scale 0.1, ranks (1,1): 1.3460e-05 t
same part, all odd total ranks: 4.1e-15 t
ratio of (1,1) norms at scales 0.1 and 0.05: 8.0006
KRAMERS CONTROL (one electron)
branch slopes dE/db: -0.594019, 0.594019 t
half splitting divided by b at b=0.01: 0.594019 t
ALL CHECKS PASSED
```
